# Residence time of 100 sccm in a one-litre low-pressure reactor: a numerical check

```python
"""Mean residence time of gas in a flow chamber.

Result under test: tau = (V/q) (p/p0) (T0/T), near 0.27 s for
q = 100 sccm (standard cubic centimetres per minute), V = 1 litre,
p = 100 Pa, T = 600 K, with the standard state p0 = 1 atm, T0 = 0 Celsius.
feed = molecules entering per second, held = molecules in the chamber.
Tagged molecules are followed through model flows, and their mean exit time
is compared with the formula. Neglected effects are sized for nitrogen.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh, expm
from scipy.special import jn_zeros

kB = const.k
p0, T0 = const.atm, const.zero_Celsius
sccm, volume, p, T = 100.0, 1e-3, 100.0, 600.0
q = sccm * 1e-6 / 60.0


def residence(p_std, T_std, T_gas=T):
    return volume / q * (p / p_std) * (T_std / T_gas)


tau = residence(p0, T0)
feed = p0 * q / (kB * T0)
held = p * volume / (kB * T)
hot_flow = q * (p0 / p) * (T / T0)
assert abs(tau - 0.27) < 0.005


def tagged_rates(zone_held, flow):
    """Rate matrix of tagged molecules; flow[i, j] = molecules/s from i to j.
    Feed enters the first zone and leaves from the last one."""
    flow = flow.copy()
    np.fill_diagonal(flow, 0.0)
    leaving = flow.sum(axis=1)
    leaving[-1] += feed
    return (flow.T - np.diag(leaving)) / zone_held


def mean_exit_time(rates):
    start = np.zeros(len(rates))
    start[0] = 1.0
    return np.linalg.solve(-rates, start).sum()


# Any steady flow pattern: random zone sizes and random closed circulations.
rng = np.random.default_rng(4)
zones = 7
network_means = []
for trial in range(20):
    flow = np.diag(np.full(zones - 1, feed), 1)
    for loop in range(4):
        flow[np.arange(zones), rng.permutation(zones)] += feed * rng.uniform(0, 5)
    sizes = held * rng.dirichlet(np.ones(zones))
    network_means.append(mean_exit_time(tagged_rates(sizes, flow)))
assert np.allclose(network_means, tau, rtol=1e-8)

# Example chamber and rough nitrogen properties near 600 K.
radius = 0.05
length = volume / (np.pi * radius**2)
speed = length / tau
viscosity, prandtl, schmidt = 3e-5, 0.7, 0.7
diameter, molar_mass = 0.37e-9, 0.028
density_number = p / (kB * T)
density_mass = density_number * molar_mass / const.N_A
kinematic = viscosity / density_mass
diffusivity = kinematic / schmidt
thermal_diffusivity = kinematic / prandtl


def diffusive_chamber(cells):
    """Mean exit time and share staying longer than tau, flow plus diffusion."""
    exchange = diffusivity * density_number * np.pi * radius**2 * cells / length
    flow = (np.diag(np.full(cells - 1, feed + exchange), 1)
            + np.diag(np.full(cells - 1, exchange), -1))
    rates = tagged_rates(np.full(cells, held / cells), flow)
    return mean_exit_time(rates), expm(rates * tau)[:, 0].sum()


coarse_mean, coarse_share = diffusive_chamber(80)
fine_mean, stay_share = diffusive_chamber(160)
assert np.isclose(fine_mean, tau, rtol=1e-6)
assert abs(coarse_share - stay_share) < 0.005
# One fully stirred zone: the share left after tau is 1/e.
stirred = solve_ivp(lambda t, w: -w * feed / held, (0, tau), [1.0],
                    rtol=1e-9, atol=1e-12).y[0, -1]
assert np.isclose(stirred, np.exp(-1), rtol=1e-6)


def parcel_time(temperature):
    """Time for a gas parcel to cross the chamber at constant pressure."""
    def reached_end(t, x):
        return x[0] - length
    reached_end.terminal = True
    path = solve_ivp(lambda t, x: [speed * temperature(t, x[0]) / T],
                     (0, 10 * tau), [0.0], events=reached_end,
                     rtol=1e-9, atol=1e-12, max_step=tau / 100)
    return path.t_events[0][0]


# Linear temperature rise along the chamber: harmonic mean temperature.
T_in = 300.0
T_harmonic = (T - T_in) / np.log(T / T_in)
tau_linear = residence(p0, T0, T_harmonic)
assert np.isclose(parcel_time(lambda t, x: T_in + (T - T_in) * x / length),
                  tau_linear, rtol=1e-6)

# Radial finite volumes on a unit disc, with the value zero at the wall.
n = 200
dr = 1.0 / n
centres = (np.arange(n) + 0.5) * dr
faces = np.arange(1, n) * dr
stiffness = np.zeros((n, n))
for i, r_face in enumerate(faces):
    stiffness[i:i + 2, i:i + 2] += r_face / dr * np.array([[1, -1], [-1, 1]])
stiffness[-1, -1] += 2.0 / dr
weights = centres * dr
slowest = eigh(stiffness, np.diag(weights), eigvals_only=True)[0]
bessel_zero = jn_zeros(0, 1)[0]
assert np.isclose(slowest, bessel_zero**2, rtol=1e-3)
unit_flow = 2 * np.pi * weights @ np.linalg.solve(stiffness, weights)
assert np.isclose(unit_flow, np.pi / 8, rtol=1e-3)

# Cold feed warmed by hot walls, a rough estimate: the whole temperature deficit
# is put in the slowest radial mode. A uniformly cold slice contains all modes
# and warms faster, in a mean time radius^2 / (8 * thermal_diffusivity).
warm_time = radius**2 / (bessel_zero**2 * thermal_diffusivity)
tau_warming = tau + (1 - T_in / T) * warm_time
assert np.isclose(parcel_time(
    lambda t, x: T - (T - T_in) * np.exp(-t / warm_time)), tau_warming, rtol=1e-5)

# Splitting A -> 2 B in a stirred chamber. With a fixed removal rate per molecule
# the pressure rises and the residence time stays 1/removal. tau_split is for
# the other case, where the pressure is held at p and gas is removed faster.
split = 0.05
removal = 1 / tau
reaction = removal * split / (1 - split)
species = np.linalg.solve([[reaction + removal, 0], [-2 * reaction, removal]],
                          [feed, 0])
split_found = reaction * species[0] / feed
assert np.isclose(split_found, split)
assert np.isclose(species.sum() / (feed * (1 + split_found)), 1 / removal)
tau_split = tau / (1 + split)

# Mean relative speed exceeds mean speed by sqrt(2) in a thermal gas.
v1, v2 = rng.normal(size=(2, 400000, 3))
speed_ratio = (np.linalg.norm(v1 - v2, axis=1).mean()
               / np.linalg.norm(v1, axis=1).mean())
assert np.isclose(speed_ratio, np.sqrt(2), rtol=0.005)
free_path = 1 / (np.sqrt(2) * np.pi * diameter**2 * density_number)
pressure_drop = 8 * viscosity * length * speed / radius**2
reynolds = speed * 2 * radius / kinematic
assert free_path < 0.01 * 2 * radius and reynolds < 100

print(f"feed setting: {sccm:.0f} sccm")
print(f"chamber volume: {volume * 1e3:.1f} L")
print(f"chamber pressure: {p:.0f} Pa = {p / const.torr:.2f} Torr")
print(f"gas temperature: {T:.0f} K")
print(f"standard pressure: {p0:.0f} Pa")
print(f"standard temperature: {T0:.2f} K")
print(f"feed volume rate at standard state: {q:.4e} m3/s")
print(f"molecules entering: {feed:.3e} 1/s")
print(f"molecules held: {held:.3e}")
print(f"expansion by pressure p0/p: {p0 / p:.2f}")
print(f"expansion by temperature T/T0: {T / T0:.4f}")
print(f"volume flow in chamber: {hot_flow * 1e3:.3f} L/s")
print(f"uncorrected V/q: {volume / q:.0f} s")
print(f"RESIDENCE TIME: {tau:.4f} s = {tau * 1e3:.1f} ms")
print(f"random networks, smallest mean exit time: {min(network_means):.4f} s")
print(f"random networks, largest mean exit time: {max(network_means):.4f} s")
print(f"tau if standard is 0 C, 100 kPa: {residence(1e5, T0):.4f} s")
print(f"tau if standard is 20 C, 1 atm: {residence(p0, T0 + 20):.4f} s")
print(f"tau if standard is 25 C, 1 atm: {residence(p0, T0 + 25):.4f} s")
print(f"chamber diameter: {2 * radius * 100:.1f} cm")
print(f"chamber length: {length * 100:.2f} cm")
print(f"mean gas speed: {speed:.3f} m/s")
print(f"rough viscosity: {viscosity:.1e} Pa s")
print(f"rough Prandtl and Schmidt numbers: {prandtl:.1f}, {schmidt:.1f}")
print(f"rough molecular diameter: {diameter * 1e9:.2f} nm")
print(f"molar mass: {molar_mass * 1e3:.0f} g/mol")
print(f"gas mass density: {density_mass:.2e} kg/m3")
print(f"diffusivity, mass and heat: {diffusivity:.3f} m2/s")
print(f"diffusion time length^2/D: {length**2 / diffusivity:.2f} s")
print(f"mean exit time, flow with diffusion: {fine_mean:.4f} s")
print(f"share staying beyond tau, flow with diffusion: {stay_share:.2f}")
print(f"share staying beyond tau, fully stirred: {stirred:.3f}")
print(f"feed temperature for corrections: {T_in:.0f} K")
print(f"harmonic mean temperature, linear rise: {T_harmonic:.1f} K")
print(f"tau with linear temperature rise: {tau_linear:.3f} s")
print(f"first zero of J0: {bessel_zero:.4f}")
print(f"hot-wall warming time, slowest mode: {warm_time * 1e3:.1f} ms")
print(f"tau with hot-wall warming, slowest-mode estimate: {tau_warming:.4f} s")
print(f"assumed splitting share: {split * 100:.0f} %")
print(f"tau with splitting, pressure held fixed: {tau_split:.4f} s")
print(f"Reynolds number: {reynolds:.2f}")
print(f"mean free path: {free_path * 1e3:.2f} mm")
print(f"mean free path / diameter: {free_path / (2 * radius):.1e}")
print(f"pressure drop along chamber: {pressure_drop:.1e} Pa")
print(f"non-ideality measure n d^3: {density_number * diameter**3:.1e}")
print("tests ok")
```

Output:

```
feed setting: 100 sccm
chamber volume: 1.0 L
chamber pressure: 100 Pa = 0.75 Torr
gas temperature: 600 K
standard pressure: 101325 Pa
standard temperature: 273.15 K
feed volume rate at standard state: 1.6667e-06 m3/s
molecules entering: 4.478e+19 1/s
molecules held: 1.207e+19
expansion by pressure p0/p: 1013.25
expansion by temperature T/T0: 2.1966
volume flow in chamber: 3.710 L/s
uncorrected V/q: 600 s
RESIDENCE TIME: 0.2696 s = 269.6 ms
random networks, smallest mean exit time: 0.2696 s
random networks, largest mean exit time: 0.2696 s
tau if standard is 0 C, 100 kPa: 0.2732 s
tau if standard is 20 C, 1 atm: 0.2893 s
tau if standard is 25 C, 1 atm: 0.2943 s
chamber diameter: 10.0 cm
chamber length: 12.73 cm
mean gas speed: 0.472 m/s
rough viscosity: 3.0e-05 Pa s
rough Prandtl and Schmidt numbers: 0.7, 0.7
rough molecular diameter: 0.37 nm
molar mass: 28 g/mol
gas mass density: 5.61e-04 kg/m3
diffusivity, mass and heat: 0.076 m2/s
diffusion time length^2/D: 0.21 s
mean exit time, flow with diffusion: 0.2696 s
share staying beyond tau, flow with diffusion: 0.37
share staying beyond tau, fully stirred: 0.368
feed temperature for corrections: 300 K
harmonic mean temperature, linear rise: 432.8 K
tau with linear temperature rise: 0.374 s
first zero of J0: 2.4048
hot-wall warming time, slowest mode: 5.7 ms
tau with hot-wall warming, slowest-mode estimate: 0.2724 s
assumed splitting share: 5 %
tau with splitting, pressure held fixed: 0.2567 s
Reynolds number: 0.88
mean free path: 0.14 mm
mean free path / diameter: 1.4e-03
pressure drop along chamber: 5.8e-03 Pa
non-ideality measure n d^3: 6.1e-07
tests ok
```
